# Heavy–light hole mixing at zero in-plane momentum in [001] quantum wells: a numerical check

```python
# Heavy/light-hole (HH/LH) mixing at zero in-plane momentum in [001] wells. Hartree atomic units.
# Under test: an abrupt interface (C2v) allows T*delta(z-zi)*M, M=(JxJy+JyJx)/sqrt3 (hole energy,
# electron Gamma8 basis). D2d wells have TL=-TR: mixing but no anisotropy; otherwise
# rho=(I110-I1m10)/(I110+I1m10)=-2 sqrt3 a b/(3a^2+b^2), a=<fe|Fh>, b=<fe|g>, Fl=i g.
# Tight binding: tau=alpha2*d*(g_above-g_below)/2, g=Vxx*Vxy/(E-Ec), T=tau/sqrt3, d=a0/2.
import itertools
import numpy as np
from scipy import sparse
from scipy.sparse.linalg import eigsh
from scipy.linalg import expm, eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants as pc
MEV = 1e3*pc['Hartree energy in eV'][0]; NM = 1e9*pc['Bohr radius'][0]
KVCM = pc['atomic unit of electric field'][0]/1e5
r3 = np.sqrt(3.0)

# ---------- Gamma8 algebra from p orbitals and spin ----------
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k] = 1; eps[i, k, j] = -1
Lm = [-1j*eps[k] for k in range(3)]
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.diag([1.0+0j, -1])]
J6 = [np.kron(Lm[k], np.eye(2)) + np.kron(np.eye(3), sig[k]/2) for k in range(3)]
cols = [np.kron(-np.array([1, 1j, 0])/np.sqrt(2), [1, 0])]
for _ in range(3):
    v = (J6[0]-1j*J6[1]) @ cols[-1]; cols.append(v/np.linalg.norm(v))
U = np.array(cols).T
clean = lambda A: np.where(abs(A) < 1e-12, 0, A)
Jx, Jy, Jz = J = [clean(U.conj().T @ A @ U) for A in J6]
I4 = np.eye(4)
M = clean(Jx@Jy + Jy@Jx)/r3
Nop = clean(Jz@(Jx@Jx-Jy@Jy) + (Jx@Jx-Jy@Jy)@Jz)
assert np.allclose(M@M, I4) and np.isclose(M[0, 2], -1j) and np.isclose(M[3, 1], 1j)
ex, ey = np.array([1, 1, 0])/np.sqrt(2), np.array([1, -1, 0])/np.sqrt(2)
assert np.allclose(U.conj().T @ np.kron(np.outer(ex, ex)-np.outer(ey, ey), np.eye(2)) @ U, -M/r3)
def luttinger(k, g1, g2, g3):
    H = (g1+2.5*g2)*np.dot(k, k)*I4 - 2*g2*sum(k[i]**2*J[i]@J[i] for i in range(3))
    for i, j in [(0, 1), (1, 2), (0, 2)]:
        H = H - 2*g3*k[i]*k[j]*(J[i]@J[j]+J[j]@J[i])
    return H/2
assert np.allclose(luttinger([0, 0, .1], 10, 3.5, 4), np.diag([3, 17, 17, 3])*0.005)
assert abs(luttinger([.05, 0, .1], 10, 3.5, 4)[0, 1]) > 1e-3
Th = U.conj().T @ np.kron(np.eye(3), -1j*sig[1]) @ U.conj()
trev = lambda X: Th @ X.conj() @ Th.conj().T
assert all(np.allclose(trev(A), -A) for A in J) and np.allclose(trev(M), M) and np.allclose(trev(Nop), -Nop)
print(f"<3/2|M|-1/2> = {M[0,2].imag:+.0f}i; <3/2|{{Jz,Jx2-Jy2}}|-1/2> = {Nop[0,2].real:.4f}")

# ---------- point groups from atomic planes (units a0/4) ----------
ops = [np.diag(s) @ P for P in (np.eye(3, dtype=int), np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]]))
       for s in itertools.product((1, -1), repeat=3)]
off = np.array([(0, 0), (1, 1), (2, 0), (3, 1)])
def point_group(stack):
    N, G = len(stack), []
    for R in ops:
        img = [n if R[2, 2] > 0 else N-1-n for n in range(N)]
        t = off[img[0] % 4] - R[:2, :2] @ off[0]
        dv = [R[:2, :2] @ off[n % 4] + t - off[img[n] % 4] for n in range(N)]
        if all(stack[n] == stack[img[n]] and dv[n][0] % 2 == 0 and dv[n].sum() % 4 == 0 for n in range(N)):
            G.append(R)
    return G
def rep(R):
    w = Rotation.from_matrix(R*float(round(np.linalg.det(R)))).as_rotvec()
    D = U.conj().T @ np.kron(R, expm(-0.5j*sum(w[k]*sig[k] for k in range(3)))) @ U
    assert np.allclose(D @ D.conj().T, I4)
    return D
def gname(G):
    has = lambda A: any(np.array_equal(R, A) for R in G)
    if len(G) == 4 and all(R[2, 2] > 0 for R in G) and has([[0, 1, 0], [1, 0, 0], [0, 0, 1]]): return "C2v"
    if len(G) == 8 and has(-np.eye(3, dtype=int)): return "D2h"
    if len(G) == 8 and has([[0, 1, 0], [-1, 0, 0], [0, 0, -1]]): return "D2d"
    return "other"
herm = []
for i in range(4):
    for j in range(4):
        B = np.zeros((4, 4), complex)
        if i == j: B[i, i] = 1
        elif i < j: B[i, j] = B[j, i] = 2**-.5
        else: B[i, j] = 1j*2**-.5; B[j, i] = -1j*2**-.5
        herm.append(B)
def average(X, Ds):
    Y = sum(D @ X @ D.conj().T for D in Ds)/len(Ds)
    return (Y+trev(Y))/2
count = lambda Ds: sum(np.trace(B @ average(B, Ds)).real for B in herm)
stacks = [("single interface", "aB"*4+"aW"*4+"a", "C2v"),
          ("common atom, 5 ML", "aB"*4+"aW"*5+"aB"*4+"a", "D2d"),
          ("common atom, 6 ML", "aB"*4+"aW"*6+"aB"*4+"a", "D2d"),
          ("no common atom, equal bonds", "pq"*4+"aW"*5+"a"+"qp"*4, "D2d"),
          ("no common atom, unequal bonds", "pq"*4+"aW"*5+"pq"*4+"p", "C2v"),
          ("diamond, 5 planes", "S"*8+"G"*5+"S"*8, "D2d"),
          ("diamond, 6 planes", "S"*8+"G"*6+"S"*8, "D2h")]
Exy = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]])
for label, st, expect in stacks:
    G = point_group(st); Ds = [rep(R) for R in G]
    chi = np.array([np.trace(M @ D @ M @ D.conj().T).real/4 for D in Ds])
    sz = np.array([R[2, 2] for R in G])
    even, odd = np.allclose(chi, 1), np.allclose(chi*sz, 1)
    aniso = abs(sum(R @ Exy @ R.T for R in G)).max() > 0
    assert gname(G) == expect and aniso == even
    assert (even, odd) == {"C2v": (True, True), "D2d": (False, True), "D2h": (True, False)}[expect]
    if expect == "D2d":
        assert all(np.allclose(s*D @ Nop @ D.conj().T, Nop) for s, D in zip(sz, Ds))
    print(f"{label}: {gname(G)}, f even/odd allowed {even}/{odd}, xy tensor {aniso}")
D2v = [rep(R) for R in point_group(stacks[0][1])]; D4v = [rep(R) for R in ops if R[2, 2] > 0]
assert np.isclose(count(D2v), 3) and np.isclose(count(D4v), 2)
assert all(np.allclose(average(X, D2v), X) for X in (I4, Jz@Jz, M)) and np.allclose(average(M, D4v), 0)
print(f"time-even invariants: C4v {count(D4v):.0f}, C2v {count(D2v):.0f}")

def even_level(mw, mb, V, L):
    f = lambda E: np.sqrt(2*mb*(V-E))/mb*np.cos(np.sqrt(2*mw*E)*L/2) - np.sqrt(2*mw*E)/mw*np.sin(np.sqrt(2*mw*E)*L/2)
    E = brentq(f, 1e-12, min(V, np.pi**2/(2*mw*L*L)), xtol=1e-18, rtol=1e-15)
    k, ka = np.sqrt(2*mw*E), np.sqrt(2*mb*(V-E))
    A = (L/2 + np.sin(k*L)/(2*k) + np.cos(k*L/2)**2/ka)**-.5
    return E, lambda z: A*np.cos(k*np.clip(z, -L/2, L/2))*np.exp(-ka*np.clip(abs(z)-L/2, 0, None))

# ---------- sp3 tight binding at k=0 (V are four-bond sums) ----------
a0 = 11.0; d = a0/2
up, down = [(1, 1, 1), (-1, -1, 1)], [(1, -1, -1), (-1, 1, -1)]
def hop(par, b):
    ss, sp, ps, xx, xy = par; b = np.array(b, float); h = np.zeros((4, 4))
    h[0, 0] = ss; h[0, 1:] = sp*b; h[1:, 0] = -ps*b
    h[1:, 1:] = xy*np.outer(b, b) + (xx-xy)*np.eye(3)
    return h/4
base = np.array([-0.24, 0.16, 0.20, 0.07, 0.20])
site = {"a": (-.30, .04, .004), "p": (-.32, .02, .004), "W": (-.10, .14, .002),
        "b": (-.08, .12, .002), "q": (-.07, .15, .002)}
scale = {"aW": 1.0, "ab": 1.1, "pq": 1.0, "aq": 0.95, "pW": 1.05}
def tb(pairs):
    N = len(pairs); H = np.zeros((8*N, 8*N)); vel = np.zeros((3, 8*N, 8*N), complex)
    for n, (an, cat) in enumerate(pairs):
        A = slice(8*n, 8*n+4)
        for s, sp_ in ((A, an), (slice(8*n+4, 8*n+8), cat)):
            H[s, s] = np.diag([site[sp_][0]]+3*[site[sp_][1]])
        for m, bonds in ((n, up), ((n-1) % N, down)):
            C = slice(8*m+4, 8*m+8)
            for b in bonds:
                h = hop(base*scale[an+pairs[m][1]], b)
                H[A, C] += h; H[C, A] += h.T
                for j in range(3):
                    vel[j][A, C] += 1j*b[j]*a0/4*h; vel[j][C, A] -= 1j*b[j]*a0/4*h.T
    return H, vel
Ea = site["a"][1]
def chain(cats, e):
    N = len(cats); H = np.zeros((2*N, 2*N))
    for n, (Ec, xx, xy) in enumerate(cats):
        u, w = [sum(e @ hop((0, 0, 0, xx, xy), b)[1:, 1:] @ e for b in bs) for bs in (up, down)]
        a, c, a2 = 2*n, 2*n+1, (2*n+2) % (2*N)
        H[a, a] = Ea; H[c, c] = Ec; H[a, c] = H[c, a] = u; H[a2, c] = H[c, a2] = w
    return H
edge = lambda c: (Ea+c[0])/2 - np.hypot((c[0]-Ea)/2, c[1])
W = np.array([0.14, 0.07, 0.20]); dL = np.array([-.02, .007, .02]); dR = np.array([-.02, .007, -.02])
Ev = edge(W); gfun = lambda c: c[1]*c[2]/(Ev-c[0])
alpha2 = W[1]**2/(W[1]**2+(Ev-Ea)**2)
mx = np.hypot((W[0]-Ea)/2, W[1])/((W[2]**2-W[1]**2)/4*d*d)
cats = [W+dL]*4+[W]*4; H8, _ = tb(["ab"]*4+["aW"]*4); eff = []
for e in (ex, ey):
    P = np.kron(np.eye(16), np.r_[0, e][:, None]); Hc = chain(cats, e)
    assert np.allclose(H8 @ P, P @ Hc, atol=1e-13)
    eff.append(Hc[::2, ::2] + Hc[::2, 1::2] @ np.linalg.solve(Ev*np.eye(8)-Hc[1::2, 1::2], Hc[1::2, ::2]))
gs = np.array([gfun(c) for c in cats])
assert np.allclose(eff[0]-eff[1], np.diag(gs-np.roll(gs, 1)), atol=1e-13)
tau1 = alpha2*d*(gfun(W)-gfun(W+dL))/2
print(f"TB: a0={a0} bohr; Vss,Vsp,Vps,Vxx,Vxy={base.tolist()} Ha; bond scales {scale}")
print(f"TB on-site (Es,Ep,lambda) Ha: {site}")
print(f"chain: Ev={Ev:.5f} Ha, alpha2={alpha2:.4f}, m={mx:.4f} m0")
print(f"g(W)={gfun(W):.5f} Ha, g(b)={gfun(W+dL):.5f} Ha, tau={tau1:.4f}, T={tau1/r3:.4f} Ha bohr")
print(f"weak contrast (Ec,Vxx,Vxy): left {dL.tolist()}, right {dR.tolist()} Ha, times eta")
for eta, nw, nb, tol in ((0.02, 100, 150, 0.03), (0.005, 200, 300, 0.01)):
    cl, cr = W+eta*dL, W+eta*dR; cats = [cl]*nb+[W]*nw+[cr]*nb; N = len(cats)
    Ex, Ey = [eigh(chain(cats, e), eigvals_only=True, subset_by_index=[N-1, N-1])[0] for e in (ex, ey)]
    _, F = even_level(mx, mx, Ev-edge(cl), nw*d)
    pred = alpha2*d*((gfun(W)-gfun(cl))+(gfun(cr)-gfun(W)))*F(nw*d/2)**2
    assert abs((Ex-Ey)/pred-1) < tol   # corrections are of order eta
    print(f"eta={eta}, {nw} ML: Ex'-Ey' chain {Ex-Ey:.4e} Ha, envelope {pred:.4e} Ha")
LS = sum(np.kron(Lm[k], sig[k]) for k in range(3))
def tb_optics(pairs):
    H, vel = tb(pairs); N = len(pairs); H = np.kron(H, np.eye(2)).astype(complex)
    for j, s in enumerate("".join(pairs)):
        H[8*j+2:8*j+8, 8*j+2:8*j+8] += site[s][2]*LS
    E, Vc = eigh(H, subset_by_index=[8*N-2, 8*N+1])
    assert abs(E[1]-E[0]) < 1e-10 and abs(E[3]-E[2]) < 1e-10 and E[2]-E[1] > 0.03
    I = [np.sum(abs(Vc[:, 2:].conj().T @ np.kron(np.tensordot(e, vel, 1), np.eye(2)) @ Vc[:, :2])**2) for e in (ex, ey)]
    return (I[0]-I[1])/(I[0]+I[1]), np.sum(abs(Vc[:, :2].reshape(2*N, 8, 2)[:, 6:])**2)/2
res = {"common anion": tb_optics(["aW"]*12+["ab"]*12),
       "NCA equal bonds": tb_optics(["aW"]*12+["aq"]+["pq"]*11),
       "NCA unequal bonds": tb_optics(["aW"]*12+["pq"]*12),
       "NCA unequal, reversed": tb_optics(["pq"]*11+["pW"]+["aW"]*11+["aq"])}
for key, (r, pz) in res.items():
    assert pz > 1e-6   # a pure Jz=+-3/2 state has no pz weight
    print(f"TB 12+12 ML {key}: rho={round(r,6)+0:.6f}, pz weight of top state={pz:.3e}")
assert abs(res["common anion"][0]) < 1e-8 and abs(res["NCA equal bonds"][0]) < 1e-8
assert abs(res["NCA unequal bonds"][0]) > 1e-4
assert abs(res["NCA unequal bonds"][0]+res["NCA unequal, reversed"][0]) < 1e-8

# ---------- envelope model: matching, perturbation theory, finite differences ----------
L, V, g1, g2 = 120.0, 0.008, (10.0, 5.0), (3.5, 1.5)
me, Ve, Cb, Fz = (0.05, 0.08), 0.010, 1e-3, 5e-6
mw = [1/(g1[0]-2*g2[0]), 1/(g1[0]+2*g2[0])]; mb = [1/(g1[1]-2*g2[1]), 1/(g1[1]+2*g2[1])]
xg, wg = np.polynomial.legendre.leggauss(200)
zq = np.r_[-L/2-300+300*xg, L/2*xg, L/2+300+300*xg]; wq = np.r_[300*wg, L/2*wg, 300*wg]
Ee, fe = even_level(*me, Ve, L); Eh, h1 = even_level(mw[0], mb[0], V, L); El, l1 = even_level(mw[1], mb[1], V, L)
kk = lambda E, i: (np.sqrt(2*mw[i]*E), np.sqrt(2*mb[i]*(V-E)))
def match(E, TL, TR):
    A = np.zeros((4, 4))
    for r, (s, T) in enumerate(((-1, TL), (1, TR))):
        for i in range(2):
            k, ka = kk(E, i); x = s*k*L/2; val = np.array([np.cos(x), np.sin(x)])
            A[2*r+i, 2*i:2*i+2] = -ka/mb[i]*val - s*k/mw[i]*np.array([-np.sin(x), np.cos(x)])
            A[2*r+1-i, 2*i:2*i+2] = -2*T*val
    return A
def shape(E, i, A, B, z):
    k, ka = kk(E, i); zc = np.clip(z, -L/2, L/2)
    return (A*np.cos(k*zc)+B*np.sin(k*zc))*np.exp(-ka*(abs(z)-abs(zc)))
def exact(TL, TR):
    f = lambda E: np.linalg.det(match(E, TL, TR))
    grid = np.linspace(1e-5, 4e-3, 1500); vals = np.array([f(E) for E in grid]); out = []
    for n in np.where(vals[:-1]*vals[1:] < 0)[0][:3]:
        E = brentq(f, grid[n], grid[n+1], xtol=1e-18, rtol=1e-15)
        c = np.linalg.svd(match(E, TL, TR))[2][-1]
        Fh, g = shape(E, 0, c[0], c[1], zq), shape(E, 1, c[2], c[3], zq)
        nrm = np.sqrt(wq @ (Fh**2+g**2)); a, b = wq @ (fe(zq)*Fh)/nrm, wq @ (fe(zq)*g)/nrm
        out.append((E, wq @ g**2/nrm**2, a*a/2+b*b/6, -2*r3*a*b/(3*a*a+b*b+1e-20)))
    return np.array(out)
hh = h1(L/2); a1 = wq @ (fe(zq)*h1(zq))
def pert(TL, TR):
    k, ka = kk(Eh, 1); c, s = np.cos(k*L/2), np.sin(k*L/2)
    Ce = -(TL+TR)*hh/(ka*c/mb[1]-k*s/mw[1]); Co = -(TR-TL)*hh/(ka*s/mb[1]+k*c/mw[1])
    b = wq @ (fe(zq)*shape(Eh, 1, Ce, Co, zq))
    return -2*b/(r3*a1), hh*(TR*(Ce*c+Co*s)+TL*(Ce*c-Co*s)), Ce, Co, b
hz = 0.25; z = hz*np.arange(-1440, 1441); Nz = len(z); zl = np.r_[z-hz/2, z[-1]+hz/2]
step = np.where(abs(z) > L/2, 1.0, 0.0) + 0.5*np.isclose(abs(z), L/2)
def kin(inw, inb):
    w = np.where(abs(zl) < L/2, inw, inb)/(2*hz*hz)
    return w[:-1]+w[1:], -w[1:-1]
tri = lambda p: sparse.diags([p[1], p[0], p[1]], [-1, 0, 1])
def fd(TL, TR, F=0.0, C=0.0, block=(0, 2)):
    dl = (TL*np.isclose(z, -L/2)+TR*np.isclose(z, L/2))/hz
    Kz = sparse.diags([np.full(Nz-1, 0.5j/hz), np.full(Nz-1, -0.5j/hz)], [-1, 1])
    H = (sparse.kron(tri(kin(*g1))+2.5*tri(kin(*g2))+sparse.diags(V*step-F*z), I4)
         - 2*sparse.kron(tri(kin(*g2)), Jz@Jz) + sparse.kron(sparse.diags(dl), M) + C*sparse.kron(Kz, Nop)).tocsr()
    idx = (4*np.arange(Nz)[:, None]+np.array(block)).ravel()
    assert abs(H[idx][:, np.setdiff1d(np.arange(4*Nz), idx)]).max() < 1e-10
    E, X = eigsh(H[idx][:, idx].tocsc(), k=3, sigma=0, v0=np.cos(np.arange(2*Nz)*0.001)+0.5+0j)
    dg, od = kin(1/me[0], 1/me[1])
    f = eigh_tridiagonal(dg+Ve*step+F*z, od, select='i', select_range=(0, 0))[1][:, 0]
    out, env = [], []
    for n in np.argsort(E):
        Fn = X[:, n].reshape(Nz, 2)/np.linalg.norm(X[:, n]); amp = (U[:, list(block)] @ (f @ Fn)).reshape(3, 2)
        I = [np.sum(abs(np.array([np.cos(p), np.sin(p), 0]) @ amp)**2) for p in np.pi*np.array([.25, -.25, 0, .5])]
        assert abs(I[2]-I[3]) < 1e-8 and abs(I[0]+I[1]-2*I[2]) < 1e-8
        out.append((E[n], np.sum(abs(Fn[:, 1])**2), I[2], (I[0]-I[1])/(I[0]+I[1]+1e-20))); env.append(Fn)
    return np.array(out), env
print(f"well: L={L} bohr = {L*NM:.2f} nm, V={V} Ha, gamma1={g1}, gamma2={g2} (well, barrier)")
print(f"mHH={mw[0]:.4f}/{mb[0]:.4f}, mLH={mw[1]:.4f}/{mb[1]:.4f}, me={me} m0, Ve={Ve} Ha")
print(f"uncoupled: e1={Ee:.6f}, HH1={Eh:.6f}, LH1={El:.6f} Ha")
print(f"h={hh:.5f}, l={l1(L/2):.5f} bohr^-1/2; <fe|h1>={a1:.5f}, <fe|l1>={wq@(fe(zq)*l1(zq)):.5f}")
print(f"LH at HH1 energy: k={kk(Eh,1)[0]:.5f}, kappa={kk(Eh,1)[1]:.5f} 1/bohr")
cases = {"T=0": (0.0, 0.0), "D2d": (0.03, -0.03), "C2v": (0.04, -0.01)}; ex_ = {}
for key, T in cases.items():
    A = ex_[key] = exact(*T); Bf, env = fd(*T)
    assert np.allclose(A[:, 0], Bf[:, 0], atol=2e-7, rtol=0) and np.allclose(A[:, 1:3], Bf[:, 1:3], atol=2e-4)
    assert np.allclose(A[:2, 3], Bf[:2, 3], atol=2e-4)
    if key == "D2d":
        assert abs(Bf[:, 3]).max() < 1e-7 and np.linalg.norm(env[0][:, 1]+env[0][::-1, 1]) < 1e-7
    print(f"{key}: TL,TR={T} Ha bohr; HH1 by finite differences {Bf[0,0]:.7f} Ha, rho {round(Bf[0,3],5)+0:.5f}")
    for n, r in enumerate(A):
        print(f"  level {n+1}: {r[0]:.7f} Ha = {r[0]*MEV:.2f} meV, LH wt {r[1]:.5f}, I {r[2]:.5f} P^2, rho {round(r[3],5)+0:.5f}")
assert abs(ex_["T=0"][0, 0]-Eh) < 1e-12 and ex_["T=0"][0, 1] < 1e-12 and ex_["T=0"][2, 2] < 1e-12
assert ex_["D2d"][0, 1] > 1e-5 and ex_["D2d"][2, 2] > 1e-3
assert ex_["C2v"][0, 3] > 1e-2 and ex_["C2v"][1, 3] < 0
T = np.array(cases["C2v"])
assert np.allclose(fd(*T, block=(3, 1))[0], fd(*T)[0], atol=1e-7)   # Kramers partner block
err = {}
for lam in (1.0, 0.1, 0.05):
    A, p = exact(*(lam*T))[0], pert(*(lam*T)); err[lam] = (A[3]/p[0]-1, (A[0]-Eh)/p[1]-1)
assert max(map(abs, err[1.0])) < 0.15 and max(map(abs, err[0.1])) < 3e-3
assert all(abs(err[0.05][i]/err[0.1][i]-0.25) < 0.03 for i in range(2))
p = pert(*T); two = 2/r3*T.sum()*hh*l1(L/2)*(wq@(fe(zq)*l1(zq)))/((El-Eh)*a1)
assert abs(two/p[0]-1) < 0.2
print(f"C2v first order: Ce={p[2]:.6f}, Co={p[3]:.6f} bohr^-1/2, beta={p[4]:.5f}")
print(f"C2v rho: first order {p[0]:.5f}, LH1 only {two:.5f}, matching {ex_['C2v'][0,3]:.5f}")
print(f"C2v HH1 shift: second order {p[1]:.3e}, matching {ex_['C2v'][0,0]-Eh:.3e} Ha")
print(f"relative rho error at T scale 1, 0.1, 0.05: {err[1.0][0]:.2e}, {err[0.1][0]:.2e}, {err[0.05][0]:.2e}")
pD = pert(*cases["D2d"]); assert abs((ex_["D2d"][0, 0]-Eh)/pD[1]-1) < 0.15
print(f"D2d HH1 shift: second order {pD[1]:.3e}, matching {ex_['D2d'][0,0]-Eh:.3e} Ha")
print(f"0.03 Ha bohr = {0.03*MEV*NM:.1f} meV nm")
bulk = fd(0, 0, C=Cb)[0][0]; assert bulk[1] > 1e-7 and abs(bulk[3]) < 1e-7
print(f"bulk k-linear term only, C={Cb} Ha bohr: LH wt {bulk[1]:.2e}, rho {round(bulk[3],6)+0:.6f}")
rp, rm, rh = [fd(*cases["D2d"], F=F)[0][0, 3] for F in (Fz, -Fz, Fz/2)]
assert abs(rp) > 1e-4 and abs(rp+rm) < 1e-7 and abs(2*rh/rp-1) < 0.1
print(f"D2d + field F={Fz} au = {Fz*KVCM:.1f} kV/cm: rho(F,-F,F/2) = {rp:.5f}, {rm:.5f}, {rh:.5f}")
print("all tests passed")
```

Output:

```
<3/2|M|-1/2> = -1i; <3/2|{Jz,Jx2-Jy2}|-1/2> = 1.7321
single interface: C2v, f even/odd allowed True/True, xy tensor True
common atom, 5 ML: D2d, f even/odd allowed False/True, xy tensor False
common atom, 6 ML: D2d, f even/odd allowed False/True, xy tensor False
no common atom, equal bonds: D2d, f even/odd allowed False/True, xy tensor False
no common atom, unequal bonds: C2v, f even/odd allowed True/True, xy tensor True
diamond, 5 planes: D2d, f even/odd allowed False/True, xy tensor False
diamond, 6 planes: D2h, f even/odd allowed True/False, xy tensor True
time-even invariants: C4v 2, C2v 3
TB: a0=11.0 bohr; Vss,Vsp,Vps,Vxx,Vxy=[-0.24, 0.16, 0.2, 0.07, 0.2] Ha; bond scales {'aW': 1.0, 'ab': 1.1, 'pq': 1.0, 'aq': 0.95, 'pW': 1.05}
TB on-site (Es,Ep,lambda) Ha: {'a': (-0.3, 0.04, 0.004), 'p': (-0.32, 0.02, 0.004), 'W': (-0.1, 0.14, 0.002), 'b': (-0.08, 0.12, 0.002), 'q': (-0.07, 0.15, 0.002)}
chain: Ev=0.00398 Ha, alpha2=0.7906, m=0.3241 m0
g(W)=-0.10292 Ha, g(b)=-0.14601 Ha, tau=0.0937, T=0.0541 Ha bohr
weak contrast (Ec,Vxx,Vxy): left [-0.02, 0.007, 0.02], right [-0.02, 0.007, -0.02] Ha, times eta
eta=0.02, 100 ML: Ex'-Ey' chain 6.9507e-07 Ha, envelope 6.9884e-07 Ha
eta=0.005, 200 ML: Ex'-Ey' chain 8.6982e-08 Ha, envelope 8.7100e-08 Ha
TB 12+12 ML common anion: rho=0.000000, pz weight of top state=8.405e-04
TB 12+12 ML NCA equal bonds: rho=0.000000, pz weight of top state=5.748e-04
TB 12+12 ML NCA unequal bonds: rho=-0.124759, pz weight of top state=4.864e-03
TB 12+12 ML NCA unequal, reversed: rho=0.124759, pz weight of top state=4.864e-03
well: L=120.0 bohr = 6.35 nm, V=0.008 Ha, gamma1=(10.0, 5.0), gamma2=(3.5, 1.5) (well, barrier)
mHH=0.3333/0.5000, mLH=0.0588/0.1250, me=(0.05, 0.08) m0, Ve=0.01 Ha
uncoupled: e1=0.002473, HH1=0.000628, LH1=0.001877 Ha
h=0.03840, l=0.06190 bohr^-1/2; <fe|h1>=0.97233, <fe|l1>=0.99970
LH at HH1 energy: k=0.00859, kappa=0.04293 1/bohr
T=0: TL,TR=(0.0, 0.0) Ha bohr; HH1 by finite differences 0.0006279 Ha, rho 0.00000
  level 1: 0.0006278 Ha = 17.08 meV, LH wt 0.00000, I 0.47271 P^2, rho 0.00000
  level 2: 0.0018773 Ha = 51.08 meV, LH wt 1.00000, I 0.16657 P^2, rho 0.00000
  level 3: 0.0025030 Ha = 68.11 meV, LH wt 0.00000, I 0.00000 P^2, rho 0.00000
D2d: TL,TR=(0.03, -0.03) Ha bohr; HH1 by finite differences 0.0006189 Ha, rho 0.00000
  level 1: 0.0006188 Ha = 16.84 meV, LH wt 0.00099, I 0.47308 P^2, rho 0.00000
  level 2: 0.0017431 Ha = 47.43 meV, LH wt 0.88091, I 0.14666 P^2, rho 0.00000
  level 3: 0.0025855 Ha = 70.36 meV, LH wt 0.11681, I 0.01941 P^2, rho 0.00000
C2v: TL,TR=(0.04, -0.01) Ha bohr; HH1 by finite differences 0.0006158 Ha, rho 0.07386
  level 1: 0.0006158 Ha = 16.76 meV, LH wt 0.00466, I 0.47218 P^2, rho 0.07386
  level 2: 0.0017694 Ha = 48.15 meV, LH wt 0.89968, I 0.15117 P^2, rho -0.19321
  level 3: 0.0025544 Ha = 69.51 meV, LH wt 0.09366, I 0.01536 P^2, rho -0.04155
C2v first order: Ce=-0.005081, Co=0.006477 bohr^-1/2, beta=-0.05697
C2v rho: first order 0.06766, LH1 only 0.06776, matching 0.07386
C2v HH1 shift: second order -1.123e-05, matching -1.205e-05 Ha
relative rho error at T scale 1, 0.1, 0.05: 9.18e-02, 8.64e-04, 2.16e-04
D2d HH1 shift: second order -8.831e-06, matching -9.010e-06 Ha
0.03 Ha bohr = 43.2 meV nm
bulk k-linear term only, C=0.001 Ha bohr: LH wt 1.99e-05, rho 0.000000
D2d + field F=5e-06 au = 25.7 kV/cm: rho(F,-F,F/2) = -0.02541, 0.02541, -0.01275
all tests passed
```
